**Debye–Waller factor and Bragg peak widths in a harmonic crystal**

The program tests that ⟨exp(iQ·u)⟩ = exp(−W) with 2W = ⟨(Q·u)²⟩, and that Bragg peaks are scaled by exp(−2W) without broadening; Q is the wavevector and u the atomic displacement. It asserts the one-atom and two-time pair averages against full diagonalization of two coupled quantum atoms, and it asserts that the identity fails in a quartic well. For a model simple cubic crystal it asserts that lattice sums for ⟨u²⟩ agree with a separate integral, and that intensities averaged over random classical snapshots agree with the pair-sum formula within five standard errors. At 300 K the (400) peak of the infinite crystal keeps a fraction 0.680 of its rigid-lattice intensity. For 32 atoms per edge the thermal and rigid peak widths differ by about 0.06%, and the diffuse share, 0.313, matches 1 − exp(−2W) for that crystal size. The program also asserts that the displacement correlation of an atom with itself has fallen below 6% of its initial value at sampled times between 1.0 and 1.5 ps. In a one-dimensional chain the output shows the opposite behaviour: the peak width stays near 0.030 Å⁻¹ for both lengths computed, 1000 and 4000 atoms, while the rigid width falls fourfold, in line with the derived long-chain law.

## Check in Python

```python
# Result under test: in a harmonic crystal
#   <exp(i Q.u)> = exp(-<(Q.u)^2>/2) = exp(-W),
# and Bragg peaks keep the rigid-lattice shape, scaled by exp(-2W).
# Symbols: Q wavevector, u displacement, M mass, K spring constant,
# a lattice spacing, L atoms per edge, N = L^3, T temperature,
# C(r) covariance of the x displacements of atoms separated by r.
# Model: simple cubic, nearest-neighbour springs equal for all components.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, expm
from scipy.optimize import brentq
from scipy.special import i0e

hbar, kB = const.hbar, const.k
mass_u, spring, spacing = 50.0, 20.0, 3.0      # u, N/m, angstrom
M = mass_u * const.atomic_mass
omega0 = np.sqrt(spring / M)
A2 = 1e20                                      # m^2 to angstrom^2


# ---- two coupled quantum atoms, full diagonalization (hbar = m = k_B = 1)
def two_atom_test():
    n, g, temp, k, t = 28, 0.6, 0.7, 1.1, 0.8
    lower = np.diag(np.sqrt(np.arange(1.0, n)), 1)
    x = (lower + lower.T) / np.sqrt(2)
    h = np.diag(np.arange(n) + 0.5)
    one = np.eye(n)
    u1, u2 = np.kron(x, one), np.kron(one, x)
    stretch = u1 - u2
    H = np.kron(h, one) + np.kron(one, h) + 0.5 * g * stretch @ stretch
    E, V = np.linalg.eigh(H)
    p = np.exp(-(E - E[0]) / temp)
    p /= p.sum()
    kick = expm(1j * k * x)
    first = V.T @ np.kron(kick.conj(), one) @ V
    second = V.T @ np.kron(one, kick) @ V
    single = np.sum(p * np.diag(second))
    phase = np.exp(1j * E * t)
    second_t = phase[:, None] * second * phase.conj()[None, :]
    pair = np.sum(p[:, None] * first * second_t.T)

    def corr(w, time):
        occ = 1 / np.expm1(w / temp)
        return ((occ + 1) * np.exp(1j * w * time)
                + occ * np.exp(-1j * w * time)) / (2 * w)
    w_sum, w_diff = 1.0, np.sqrt(1 + 2 * g)
    c11 = 0.5 * (corr(w_sum, 0) + corr(w_diff, 0)).real
    c12 = 0.5 * (corr(w_sum, t) - corr(w_diff, t))
    single_formula = np.exp(-k**2 * c11 / 2)
    pair_formula = np.exp(-k**2 * c11 + k**2 * c12)
    assert abs(single - single_formula) < 1e-7
    assert abs(pair - pair_formula) < 1e-7
    return single.real, single_formula


# ---- one particle on a position grid: harmonic against quartic well
def well_averages(potential, k=2.5, temp=1.0):
    x = np.linspace(-8, 8, 601)
    dx = x[1] - x[0]
    E, V = eigh_tridiagonal(1 / dx**2 + potential(x),
                            np.full(x.size - 1, -0.5 / dx**2))
    p = np.exp(-(E - E[0]) / temp)
    density = (V**2) @ (p / p.sum())
    direct = np.sum(density * np.cos(k * x))
    gaussian = np.exp(-k**2 * np.sum(density * x**2) / 2)
    return direct, gaussian


# ---- crystal modes; the uniform translation gets infinite frequency
def frequencies(L, dim=3):
    s = 2 - 2 * np.cos(2 * np.pi * np.arange(L) / L)
    total = s
    for _ in range(dim - 1):
        total = total[..., None] + s
    w = omega0 * np.sqrt(total)
    w[(0,) * dim] = np.inf
    return w


def mode_variance(w, T):
    """Thermal variance of each mode in angstrom^2."""
    if T == 0:
        return A2 * hbar / (2 * M * w)
    return A2 * hbar / (2 * M * w * np.tanh(hbar * w / (2 * kB * T)))


def infinite_msd(T):
    """<u_x^2> of the infinite crystal from a one-dimensional integral."""
    theta = kB * T / (hbar * omega0)
    n = np.arange(1, 30)

    def integrand(s):
        t = s * s
        if T == 0:
            weight = hbar * omega0 / (2 * np.sqrt(np.pi))
        else:
            al = t * (2 * np.pi * theta)**2
            if al > np.pi:
                weight = kB * T * s * (1 + 2 * np.exp(-al * n**2).sum())
            else:
                dual = 1 + 2 * np.exp(-np.pi**2 * n**2 / al).sum()
                weight = kB * T * dual / (2 * np.sqrt(np.pi) * theta)
        return 2 * weight / (hbar * omega0) * i0e(2 * t)**3
    val = (quad(integrand, 1e-9, 1, limit=200)[0]
           + quad(integrand, 1, np.inf, limit=200)[0])
    return A2 * val * hbar * omega0 / spring


def intensity(Q, C):
    """Pair sum over an L^3 block, Q along x, covariance C(r)."""
    L = C.shape[0]
    plane = np.exp(-Q**2 * (C[0, 0, 0] - C)).sum(axis=(1, 2))
    d = np.arange(-(L - 1), L)
    return L**2 * np.sum((L - abs(d)) * np.cos(Q * spacing * d)
                         * plane[d % L])


def full_width(func, G, reach):
    half = func(G) / 2
    right = brentq(lambda e: func(G + e) - half, 0, reach)
    left = brentq(lambda e: func(G - e) - half, 0, reach)
    return left + right


single, single_formula = two_atom_test()
print("Two coupled quantum atoms, dimensionless units")
print(f" <exp(iku)> by diagonalization = {single:.8f}")
print(f" exp(-k^2<u^2>/2) from modes   = {single_formula:.8f}")

harm, harm_g = well_averages(lambda x: x**2 / 2)
quart, quart_g = well_averages(lambda x: x**4)
assert abs(harm / harm_g - 1) < 2e-3     # finite-difference grid error
assert abs(quart / quart_g - 1) > 0.03   # identity must fail here
print("Single wells: direct average, Gaussian formula")
print(f" harmonic {harm:.5f}  {harm_g:.5f}")
print(f" quartic  {quart:.5f}  {quart_g:.5f}")

print("Model crystal")
print(f" M = {mass_u:.0f} u, K = {spring:.0f} N/m, a = {spacing:.0f} angstrom")
print(f" top angular frequency = {omega0*np.sqrt(12):.3e} rad/s")
G1 = 2 * np.pi / spacing
G = 4 * G1
print(f" |G(100)| = {G1:.4f}, |G(400)| = {G:.4f} 1/angstrom")

w40, w80 = frequencies(40), frequencies(80)
msd = {}
print("T (K), <u_x^2> (angstrom^2), 2W(400), exp(-2W)")
for T in (0, 100, 300, 600):
    s40, s80 = mode_variance(w40, T).mean(), mode_variance(w80, T).mean()
    # leading size error: 1/L for T > 0, 1/L^2 for T = 0
    extrapolated = 2 * s80 - s40 if T > 0 else (4 * s80 - s40) / 3
    msd[T] = infinite_msd(T)
    assert abs(extrapolated / msd[T] - 1) < 1e-3
    two_w = G**2 * msd[T]
    print(f" {T:3d}  {msd[T]:.6f}  {two_w:.4f}  {np.exp(-two_w):.4f}")

print("Peaks (h00) at 300 K: h, 2W, exp(-2W)")
for order in (1, 2, 4, 6):
    two_w = (order * G1)**2 * msd[300]
    print(f" {order}  {two_w:.4f}  {np.exp(-two_w):.4f}")

# ---- intensity averaged over classical thermal snapshots, L = 12
rng = np.random.default_rng(5)
L = 12
var_cl = A2 * kB * 300 / (M * frequencies(L)**2)
C_cl = np.fft.ifftn(var_cl).real
Q_list = G + np.array([0.0, 2.783, 2 * np.pi]) / (L * spacing)
site_x = spacing * np.arange(L)[:, None, None]
samples = np.empty((600, 3))
for i in range(600):
    white = np.fft.fftn(rng.standard_normal((L, L, L)))
    u = np.fft.ifftn(white * np.sqrt(var_cl)).real
    for j, Q in enumerate(Q_list):
        samples[i, j] = abs(np.exp(1j * Q * (site_x + u)).sum())**2
print("Classical snapshots, L = 12, 300 K: I/N^2 sampled, formula")
for j, name in enumerate(("peak", "half height", "diffuse")):
    mean = samples[:, j].mean()
    error = samples[:, j].std(ddof=1) / np.sqrt(600)
    formula = intensity(Q_list[j], C_cl)
    assert abs(mean - formula) < 5 * error
    print(f" {name}: {mean/L**6:.6f}  {formula/L**6:.6f}")

# ---- peak height and width for growing crystals, quantum, 300 K
print("Peak (400), 300 K: L, I(G)/N^2, exp(-2W_L)")
rows, neighbour = [], []
for L in (8, 16, 32):
    C = np.fft.ifftn(mode_variance(frequencies(L), 300)).real
    height = intensity(G, C) / L**6
    factor = np.exp(-G**2 * C[0, 0, 0])
    reach = 2 * np.pi / (L * spacing)
    rigid = full_width(lambda Q: intensity(Q, 0 * C), G, reach)
    warm = full_width(lambda Q: intensity(Q, C), G, reach)
    assert abs(warm / rigid - 1) < (0.01 if L == 32 else 0.03)
    rows.append((L, rigid, warm))
    neighbour.append(intensity(G + reach, C) / intensity(G, C))
    print(f" {L:2d}  {height:.5f}  {factor:.5f}")
assert abs(height / factor - 1) < 0.01
print("Full width (1/angstrom): L, rigid, thermal")
for L, rigid, warm in rows:
    print(f" {L:2d}  {rigid:.5f}  {warm:.5f}")
print("Diffuse/Bragg height at Q = G + 2 pi/(L a), L = 8, 16, 32")
print(" " + "  ".join(f"{r:.6f}" for r in neighbour))
assert 0.4 < neighbour[2] / neighbour[1] < 0.6

# ---- where the lost intensity goes (L = 32 covariance from above)
cell = np.fft.fftn(np.exp(-G**2 * (C[0, 0, 0] - C))).real
diffuse = (cell.sum() - cell[0, 0, 0]) / cell.size
assert abs(diffuse / (1 - factor) - 1) < 0.01
print(f"Diffuse share, L = 32: {diffuse:.4f}; 1-exp(-2W_L): {1-factor:.4f}")

# ---- loss of memory in time, before waves travel round the L = 60 crystal
w = frequencies(60)
w = w[np.isfinite(w)]
var = mode_variance(w, 300)
zero_point = A2 * hbar / (2 * M * w)
ratios = [abs(np.sum(var * np.cos(w * t) + 1j * zero_point * np.sin(w * t)))
          / var.sum() for t in np.linspace(1.0e-12, 1.5e-12, 11)]
assert max(ratios) < 0.06
print(f"Largest |C(0,t)|/C(0,0), t = 1.0 to 1.5 ps: {max(ratios):.4f}")

# ---- one dimension: growing displacement and a broadened peak
ring = [mode_variance(frequencies(n, 1), 300).mean() for n in (100, 200)]
assert abs(ring[1] / ring[0] - 2) < 0.05
print("Ring of atoms, 300 K: <u^2> (angstrom^2) for 100, 200 atoms")
print(f" {ring[0]:.4f}  {ring[1]:.4f}")
bond_var = A2 * kB * 300 / spring


def chain_intensity(Q, n, variance):
    d = np.arange(1, n)
    return n + 2 * np.sum((n - d) * np.cos(Q * spacing * d)
                          * np.exp(-Q**2 * variance * d / 2))


print("Free classical chain, peak h = 1, 300 K, width (1/angstrom)")
for n in (1000, 4000):
    cold = full_width(lambda Q: chain_intensity(Q, n, 0.0), G1,
                      2 * np.pi / (n * spacing))
    warm = full_width(lambda Q: chain_intensity(Q, n, bond_var), G1, 0.1)
    print(f" {n} atoms: rigid {cold:.6f}, thermal {warm:.6f}")
limit = G1**2 * bond_var / spacing
assert abs(warm / limit - 1) < 0.03      # finite length and Q variation
print(f" long-chain law Q^2 kT/(K a) = {limit:.6f}")
print("finished without a failed check")
```

It prints:

```
Two coupled quantum atoms, dimensionless units
 <exp(iku)> by diagonalization = 0.68631415
 exp(-k^2<u^2>/2) from modes   = 0.68631415
Single wells: direct average, Gaussian formula
 harmonic 0.03401  0.03401
 quartic  0.27940  0.32211
Model crystal
 M = 50 u, K = 20 N/m, a = 3 angstrom
 top angular frequency = 5.376e+13 rad/s
 |G(100)| = 2.0944, |G(400)| = 8.3776 1/angstrom
T (K), <u_x^2> (angstrom^2), 2W(400), exp(-2W)
   0  0.001863  0.1308  0.8774
 100  0.002461  0.1727  0.8414
 300  0.005499  0.3860  0.6798
 600  0.010602  0.7441  0.4752
Peaks (h00) at 300 K: h, 2W, exp(-2W)
 1  0.0241  0.9762
 2  0.0965  0.9080
 4  0.3860  0.6798
 6  0.8684  0.4196
Classical snapshots, L = 12, 300 K: I/N^2 sampled, formula
 peak: 0.711834  0.711811
 half height: 0.357164  0.356191
 diffuse: 0.002213  0.002351
Peak (400), 300 K: L, I(G)/N^2, exp(-2W_L)
  8  0.70834  0.70818
 16  0.69391  0.69387
 32  0.68681  0.68680
Full width (1/angstrom): L, rigid, thermal
  8  0.23351  0.23415
 16  0.11616  0.11630
 32  0.05801  0.05804
Diffuse/Bragg height at Q = G + 2 pi/(L a), L = 8, 16, 32
 0.005287  0.002425  0.001176
Diffuse share, L = 32: 0.3132; 1-exp(-2W_L): 0.3132
Largest |C(0,t)|/C(0,0), t = 1.0 to 1.5 ps: 0.0233
Ring of atoms, 300 K: <u^2> (angstrom^2) for 100, 200 atoms
 0.1728  0.3454
Free classical chain, peak h = 1, 300 K, width (1/angstrom)
 1000 atoms: rigid 0.001855, thermal 0.030973
 4000 atoms: rigid 0.000464, thermal 0.030451
 long-chain law Q^2 kT/(K a) = 0.030281
finished without a failed check
```
